# Iteration Count Is Not Switching Time in Phase-Field Relaxation: test program

```python
"""Iteration count versus physical time in polarization relaxation.

Result under test: explicit relaxation P_new = P + step*R gives physical
time = damping*step*iterations only for damping*dP/dt = R, with a resolved
step and a damping known from outside the energy, by measurement or from a
dynamical theory. Other minimizers reach the same state with other counts.
R = a*P - b*P^3 + g*P'' + E is minus the derivative of the free energy.
P: polarization (C/m2), E: field (V/m), a: m/F, b: m5/(C2 F), g: m3/F,
step: F/m, damping: ohm m. Calculations are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0, pi
from scipy.integrate import quad, solve_ivp

MV_CM = 1e8
NM = 1e-9
NS = 1e-9

# Rough film regime and chosen numerical settings
p_s = 0.40
susceptibility = 200.0
wall_half_width = 1.0 * NM
drive = 0.20 * MV_CM
low_drive = 0.10 * MV_CM
weak_drive = 0.05 * MV_CM
measured_time = 20.0 * NS
cells = 300
h = 0.2 * NM
marks = (50, 250)
distance = (marks[1] - marks[0]) * h

a = 1 / (2 * susceptibility * epsilon_0)
b = a / p_s**2
g = a * wall_half_width**2 / 2
x = (np.arange(cells) + 0.5) * h


def force(p, field):
    r = a * p - b * p * p * p + field
    slope = (g / h**2) * (p[1:] - p[:-1])
    r[:-1] += slope
    r[1:] -= slope
    return r


def energy(p, field):
    local = -a * p**2 / 2 + b * p**4 / 4 - field * p
    return h * np.sum(local) + g / (2 * h) * np.sum(np.diff(p)**2)


def equilibria(field):
    return np.sort(np.roots([-b, 0, a, field]).real)


def wall_start(field):
    low, _, high = equilibria(field)
    profile = np.tanh((x - 5 * NM) / wall_half_width)
    return (high + low) / 2 - (high - low) / 2 * profile


def pseudo_speed(field):
    """Analytic wall speed multiplied by the damping."""
    return 3 * abs(equilibria(field)[1]) * np.sqrt(g * b / 2)


def relax(p, field, step, momentum=0.0, stabilizer=None, sample=50):
    """Return crossing count, total count, end state, energy-descent flag."""
    p = p.copy()
    previous = np.zeros_like(p)
    crossing = [np.nan, np.nan]
    old_energy = energy(p, field)
    descending = True
    if stabilizer is not None:
        lap = np.diag(-2 * np.ones(cells))
        lap += np.diag(np.ones(cells - 1), 1)
        lap += np.diag(np.ones(cells - 1), -1)
        lap[0, 0] = lap[-1, -1] = -1
        matrix = (1 + step * stabilizer) * np.eye(cells)
        inverse = np.linalg.inv(matrix - step * g / h**2 * lap)
    for n in range(1, 200001):
        if stabilizer is None:
            change = step * force(p, field) + momentum * previous
            new = p + change
            previous = change
        else:
            explicit_part = stabilizer * p + a * p - b * p**3 + field
            new = inverse @ (p + step * explicit_part)
        for k, mark in enumerate(marks):
            if p[mark] < 0 <= new[mark]:
                crossing[k] = n - 1 - p[mark] / (new[mark] - p[mark])
        p = new
        if n % sample == 0:
            now = energy(p, field)
            if now > old_energy + 1e-11 * abs(old_energy):
                descending = False
            old_energy = now
            if np.max(np.abs(force(p, field))) < 1e-6 * field:
                return crossing[1] - crossing[0], n, p, descending
    raise RuntimeError("relaxation did not converge")


def physical_crossing(damping, expected_time):
    """Crossing time from adaptive integration of the physical equation."""
    def rate(t_ns, p):
        return NS * force(p, drive) / damping

    def first(t_ns, p):
        return p[marks[0]]

    def second(t_ns, p):
        return p[marks[1]]

    first.direction = second.direction = 1
    second.terminal = True
    solution = solve_ivp(rate, (0, 3 * expected_time / NS),
                         wall_start(drive), method="LSODA",
                         lband=1, uband=1, rtol=1e-6, atol=1e-8,
                         events=(first, second))
    assert solution.success
    assert len(solution.t_events[0]) and len(solution.t_events[1])
    return (solution.t_events[1][0] - solution.t_events[0][0]) * NS


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# The force must be minus the energy derivative divided by cell width
trial = wall_start(drive) + 0.02 * np.sin(x / (3 * NM))
for i in (0, 24, 27, cells - 1):
    bump = np.zeros(cells)
    bump[i] = 1e-5
    derivative = (energy(trial + bump, drive)
                  - energy(trial - bump, drive)) / 2e-5
    scale = np.max(np.abs(force(trial, drive)))
    assert abs(-derivative / h - force(trial, drive)[i]) < 1e-5 * scale

# Coercive field: largest field supporting a reversed uniform state
coercive = 2 * a * p_s / (3 * np.sqrt(3))
p_scan = np.linspace(-p_s, 0, 20001)
assert close(np.max(-a * p_scan + b * p_scan**3), coercive, 1e-6)

# Explicit relaxation with two steps
step_big, step_small = 4e-11, 2e-11
start = wall_start(drive)
n_big, total_big, end_big, down_big = relax(start, drive, step_big)
n_small, total_small, end_small, down_small = relax(
    start, drive, step_small)
assert down_big and down_small
assert close(n_small / n_big, 2, 0.002)
# The grid error in speed is about 0.1*(h/wall_half_width)^2 = 0.4 percent
assert close(distance / (n_big * step_big), pseudo_speed(drive), 0.01)

# Calibration and independent integration in seconds
damping = measured_time / (step_big * n_big)
time_a = physical_crossing(damping, measured_time)
time_b = physical_crossing(10 * damping, 10 * measured_time)
assert close(time_a, damping * step_big * n_big, 0.002)
assert close(time_b, 10 * damping * step_big * n_big, 0.002)

# Momentum changes the effective step for slow motion
momentum = 0.8
n_mom, total_mom, end_mom, _ = relax(
    start, drive, step_small, momentum=momentum)
# Wall contraction by artificial inertia is about one percent here
assert close(n_small / n_mom, 1 / (1 - momentum), 0.02)

# Stabilized semi-implicit relaxation
step_semi = 1e-8
stabilizer = 2 * a
n_semi, total_semi, end_semi, down_semi = relax(
    start, drive, step_semi, stabilizer=stabilizer, sample=1)
assert down_semi
top = quad(lambda u: (2 * np.tanh(u) / np.cosh(u)**2)**2, -20, 20)[0]
bottom = quad(lambda u: 1 / np.cosh(u)**4, -20, 20)[0]
assert close(top / bottom, 4 / 5, 1e-7)
effective_law = 1 / (1 / step_semi + stabilizer + 2 * a / 5)
n_weak, _, _, _ = relax(wall_start(weak_drive), weak_drive, step_semi,
                        stabilizer=stabilizer, sample=1)
effective_weak = distance / (n_weak * pseudo_speed(weak_drive))
effective_drive = distance / (n_semi * pseudo_speed(drive))
assert close(effective_weak, effective_law, 0.02)
# Corrections are of order (drive/(a*p_s))^2, about three percent
assert close(effective_drive, effective_law, 0.08)

# All algorithms must find the same switched state
p_final = equilibria(drive)[2]
for end in (end_big, end_small, end_mom, end_semi):
    assert np.max(np.abs(end / p_final - 1)) < 1e-5

# Without a wall, the noiseless model must stay reversed below coercivity
n_uniform, total_uniform, end_uniform, _ = relax(
    -p_s * np.ones(cells), drive, step_big)
assert np.isnan(n_uniform)
assert np.max(np.abs(end_uniform / equilibria(drive)[0] - 1)) < 1e-5

# Use of the calibrated law at another field
n_low, _, _, _ = relax(wall_start(low_drive), low_drive, step_big)
time_low = damping * step_big * n_low
assert close(time_low, damping * distance / pseudo_speed(low_drive), 0.01)

# Rough sizes of neglected effects
# The screening factor holds for a separate capacitor in series with the film
# and a wall speed proportional to the field. Imperfect electrode screening
# itself gives opposite fields in the two domains, nearly cancelling on the wall.
activation_field = 0.5 * MV_CM
creep_ratio = np.exp(activation_field * (1 / low_drive - 1 / drive))
time_creep = measured_time * creep_ratio
thickness = 200 * NM
screening_length = 0.02 * NM
depolarizing = 2 * screening_length * p_s / (epsilon_0 * thickness)


def screening_factor(field):
    r = depolarizing / field
    formula = np.log((1 + r) / (1 - r)) / (2 * r)
    average = quad(lambda u: 0.5 / (1 - r * u), -1, 1)[0]
    assert close(formula, average, 1e-7)
    return formula


area = (10e-6)**2
resistance = 50.0
circuit_time = 2 * p_s * area * resistance / (drive * thickness)
heat_capacity = 3e6
heating = 2 * p_s * drive / heat_capacity
breakdown = 1.0 * MV_CM
mode_frequency = 2e12
inertia = 2 * a / (2 * pi * mode_frequency)**2
inertia_time = inertia / damping
linewidth_damping = inertia * 2 * pi * mode_frequency
linewidth_time = linewidth_damping * step_big * n_big


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Spontaneous polarization", p_s * 100, "uC/cm2")
show("Susceptibility at minimum", susceptibility)
show("Wall half-width", wall_half_width / NM, "nm")
show("Grid spacing", h / NM, "nm")
show("Crossing distance", distance / NM, "nm")
show("Landau a", a, "m/F")
show("Landau b", b, "m5/(C2 F)")
show("Gradient g", g, "m3/F")
show("Drive field", drive / MV_CM, "MV/cm")
show("Model coercive field", coercive / MV_CM, "MV/cm")
show("Root P1 at drive", equilibria(drive)[0] * 100, "uC/cm2")
show("Root P2 at drive", equilibria(drive)[1] * 100, "uC/cm2")
show("Root P3 at drive", p_final * 100, "uC/cm2")
show("Explicit step A", step_big, "F/m")
show("Crossing iterations A", n_big, "", 6)
show("Total iterations A", total_big, "", 6)
show("Explicit step B", step_small, "F/m")
show("Crossing iterations B", n_small, "", 6)
show("Momentum coefficient (step B)", momentum)
show("Crossing iterations, momentum", n_mom, "", 6)
show("Semi-implicit nominal step", step_semi, "F/m")
show("Stabilizer S", stabilizer, "m/F")
show("Crossing iterations, semi-implicit", n_semi, "", 6)
show("Effective step, weak-field law", effective_law, "F/m")
show("Effective step, run at 0.05 MV/cm", effective_weak, "F/m")
show("Effective step, run at drive", effective_drive, "F/m")
show("Assumed measured crossing time", measured_time / NS, "ns")
show("Pseudo-time from run A", step_big * n_big, "F/m")
show("Calibrated damping", damping, "ohm m")
show("Damping from analytic wall speed",
     measured_time * pseudo_speed(drive) / distance, "ohm m")
show("Calibrated wall speed", distance / measured_time, "m/s")
show("Integrated time, calibrated damping", time_a / NS, "ns")
show("Integrated time, tenfold damping", time_b / NS, "ns")
show("Momentum count misread as time",
     damping * step_small * n_mom / NS, "ns")
show("Semi-implicit count misread as time",
     damping * step_semi * n_semi / NS, "ns")
show("No-wall run: iterations before stopping", total_uniform)
show("Lower field", low_drive / MV_CM, "MV/cm")
show("Crossing iterations at lower field, step A", n_low, "", 6)
show("Constant-damping time at lower field", time_low / NS, "ns")
show("Rough creep activation field", activation_field / MV_CM, "MV/cm")
show("Rough creep time at lower field", time_creep / NS, "ns", 3)
show("Damping needed for creep time",
     time_creep / (step_big * n_low), "ohm m", 3)
show("Film thickness", thickness / NM, "nm")
show("Rough screening length", screening_length / NM, "nm")
show("Depolarizing field", depolarizing / MV_CM, "MV/cm", 2)
show("Series-capacitor time factor at drive", screening_factor(drive), "", 3)
show("Series-capacitor time factor at lower field",
     screening_factor(low_drive), "", 3)
show("Capacitor area", area * 1e12, "um2")
show("Series resistance", resistance, "ohm")
show("Circuit charging time", circuit_time / NS, "ns", 2)
show("Rough heat capacity", heat_capacity / 1e6, "J/(cm3 K)", 2)
show("Heating per reversal, no heat loss", heating, "K", 2)
show("Drive / rough breakdown field", drive / breakdown, "", 2)
show("Rough lattice-mode frequency", mode_frequency / 1e12, "THz", 2)
show("Inertial time", inertia_time * 1e15, "fs", 2)
show("Damping guessed from linewidth", linewidth_damping, "ohm m", 2)
show("Crossing time from that guess, no inertia", linewidth_time * 1e12, "ps", 2)
print("all good")
```

It prints:

```
Spontaneous polarization: 40 uC/cm2
Susceptibility at minimum: 200
Wall half-width: 1 nm
Grid spacing: 0.2 nm
Crossing distance: 40 nm
Landau a: 2.824e+08 m/F
Landau b: 1.765e+09 m5/(C2 F)
Gradient g: 1.412e-10 m3/F
Drive field: 0.2 MV/cm
Model coercive field: 0.4347 MV/cm
Root P1 at drive: -35.83 uC/cm2
Root P2 at drive: -7.329 uC/cm2
Root P3 at drive: 43.16 uC/cm2
Explicit step A: 4e-11 F/m
Crossing iterations A: 12939.5
Total iterations A: 18100
Explicit step B: 2e-11 F/m
Crossing iterations B: 25873.5
Momentum coefficient (step B): 0.8
Crossing iterations, momentum: 5223.35
Semi-implicit nominal step: 1e-08 F/m
Stabilizer S: 5.647e+08 m/F
Crossing iterations, semi-implicit: 398.778
Effective step, weak-field law: 1.286e-09 F/m
Effective step, run at 0.05 MV/cm: 1.281e-09 F/m
Effective step, run at drive: 1.293e-09 F/m
Assumed measured crossing time: 20 ns
Pseudo-time from run A: 5.176e-07 F/m
Calibrated damping: 0.03864 ohm m
Damping from analytic wall speed: 0.0388 ohm m
Calibrated wall speed: 2 m/s
Integrated time, calibrated damping: 19.99 ns
Integrated time, tenfold damping: 199.9 ns
Momentum count misread as time: 4.037 ns
Semi-implicit count misread as time: 154.1 ns
No-wall run: iterations before stopping: 850
Lower field: 0.1 MV/cm
Crossing iterations at lower field, step A: 26562.4
Constant-damping time at lower field: 41.06 ns
Rough creep activation field: 0.5 MV/cm
Rough creep time at lower field: 244 ns
Damping needed for creep time: 0.229 ohm m
Film thickness: 200 nm
Rough screening length: 0.02 nm
Depolarizing field: 0.09 MV/cm
Series-capacitor time factor at drive: 1.08
Series-capacitor time factor at lower field: 1.65
Capacitor area: 100 um2
Series resistance: 50 ohm
Circuit charging time: 1 ns
Rough heat capacity: 3 J/(cm3 K)
Heating per reversal, no heat loss: 5.3 K
Drive / rough breakdown field: 0.2
Rough lattice-mode frequency: 2 THz
Inertial time: 0.093 fs
Damping guessed from linewidth: 4.5e-05 ohm m
Crossing time from that guess, no inertia: 23 ps
all good
```
